# Anisotropy of field-quenched Lyman-α light

## Problem

A hydrogenlike ion of charge $Z$ with a spinless, infinitely heavy nucleus is in $2S_{1/2}$. A static field $\mathbf F=F\mathbf f$ ($\mathbf f=\hat z$) is raised slowly compared with $\hbar/S$ but quickly compared with the quenched $2S$ lifetime, and the ion decays through $2P$ by E1 emission. Two equal point detectors, along and across the field, sum both polarizations and the whole line. Let $S=E(2S_{1/2})-E(2P_{1/2})$, $\Delta=E(2P_{3/2})-E(2P_{1/2})$, and let $\Gamma$ be the $2P$ width. Use nonrelativistic wavefunctions, atomic units, the coupling $W=F\,\mathbf f\cdot\mathbf r$ (electron charge $-1$), the spin-orbit term $Z\alpha^2\mathbf L\cdot\boldsymbol\sigma/(4r^3)$ and the golden-rule rate $\frac{\alpha^3\omega^3}{2\pi}|\langle\mathbf e^*\cdot\mathbf r\rangle|^2d\Omega$ per polarization $\mathbf e$.

(a) Find $R=(I_\parallel-I_\perp)/(I_\parallel+I_\perp)$ for $F\to0$ and any spin polarization $\mathbf P$.
(b) What does $R$ determine about $S/\Delta$?
(c) Correct for finite $F$ and for states outside the $2P$ level.
(d) Evaluate for $^{12}\mathrm C^{5+}$, whose nucleus is spinless, at $F=10^7$ V/m. Take $S=800$ GHz, a round input of the rough size of this ion's Lamb shift, and recover it from $R$.

## Ingredients

For $Z=1$: $\psi_{1s}=e^{-r}/\sqrt\pi$, $\psi_{2s}=(1-r/2)e^{-r/2}/\sqrt{8\pi}$, $\psi_{2p0}=r\cos\theta\,e^{-r/2}/\sqrt{32\pi}$. With $\int\cos^2\theta\,d\Omega=4\pi/3$ and $\int_0^\infty r^ne^{-br}dr=n!/b^{n+1}$,

$$\langle 2p_0|z|2s\rangle=\tfrac1{12}(24-60)=-3,\qquad \langle1s|z|2p_0\rangle=\tfrac{1}{3\sqrt2}\,24\left(\tfrac23\right)^5=\tfrac{128\sqrt2}{243},\qquad\langle r^{-3}\rangle=\tfrac1{24}.$$

Lengths scale as $1/Z$, so $d=-3/Z$, $d_1=128\sqrt2/(243Z)$ and $\langle r^{-3}\rangle=Z^3/24$.

For a photon along $\mathbf k$, $\sum_{\mathbf e}e_ae_b^*=\delta_{ab}-k_ak_b$, whose solid-angle integral is $\frac{8\pi}{3}\delta_{ab}$. The decay operator on the six $2P$ states is therefore a multiple of the identity, with $\Gamma=\frac43\alpha^3\omega^3d_1^2$. Inserting $\omega=3Z^2/8$ and $d_1^2=2^{15}/(3^{10}Z^2)$ gives $\Gamma=(2/3)^8\alpha^3Z^4$.

The field couples $2S\!\uparrow$ to $|0\!\uparrow\rangle$ (labels $m_l$, spin), which spin-orbit coupling links to $|1\!\downarrow\rangle$. From $\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+s_-+L_-s_+$, the matrix in this pair is $\begin{pmatrix}0&\sqrt2\\\sqrt2&-1\end{pmatrix}$. Its eigenvalues are $+1$ ($j=\frac32$) and $-2$ ($j=\frac12$), with eigenvectors

$$|\tfrac32\rangle=\sqrt{\tfrac23}\,|0\!\uparrow\rangle+\sqrt{\tfrac13}\,|1\!\downarrow\rangle,\qquad|\tfrac12\rangle=-\sqrt{\tfrac13}\,|0\!\uparrow\rangle+\sqrt{\tfrac23}\,|1\!\downarrow\rangle .$$

Hence $\Delta=\frac{Z\alpha^2}{4}\cdot\frac{Z^3}{24}\cdot3=\alpha^2Z^4/32$. A dipole along the unit vector $\mathbf u$ radiates $1-|\mathbf k\cdot\mathbf u|^2$: $\sin^2\theta$ for $m_l=0$ ($\pi$ light) and $1-\frac12\sin^2\theta=\frac12(1+\cos^2\theta)$ for $m_l=\pm1$ ($\sigma$ light). The two leave opposite $1S$ spins, so they add as intensities.

The photon modes are eliminated as follows. Put the zero of energy at $2S$, and let $b$, $c$, $a_k$ be the $2S$, $2P$ and one-photon amplitudes, $\delta_k$ the photon detuning from the unperturbed $2S$–$1S$ interval and $T_k\propto\langle1S|\mathbf e^*\cdot\mathbf r$ the emission coupling. From $i\dot a_k=\delta_ka_k+T_kc$, $a_k=-i\int_0^te^{-i\delta_k(t-t')}T_kc(t')dt'$. For a mode density flat over the range $\Delta\ll\omega$, the sum over detunings gives $2\pi\delta(t-t')$, half of which lies inside the integration range. The feedback on $c$ is then $-\frac i2\Gamma c$, the real shift being already part of $S$ and $\Delta$:

$$i\dot b=W^\dagger c,\qquad i\dot c=\left[-SP_{1/2}+(\Delta-S)P_{3/2}-\tfrac i2\Gamma\right]c+Wb ,$$

with $P_j$ the projectors on $j$. For $F\to0$, $b$ is constant, $\dot c=0$, and

$$c=(V_1P_{1/2}+V_3P_{3/2})Wb,\quad V_1=\frac1{D_1},\ V_3=\frac1{D_3},\quad D_1=S+\tfrac i2\Gamma,\ D_3=S-\Delta+\tfrac i2\Gamma .$$

## A tempting solution

Since $\Delta\gg\Gamma$, the two $2P$ levels give resolved lines, so their intensities are added. The populations, in units of $d^2F^2$, are $\frac13|V_1|^2$ and $\frac23|V_3|^2$. The $j=\frac12$ state radiates $\frac13\sin^2\theta+\frac23\cdot\frac12(1+\cos^2\theta)=\frac23$. The $j=\frac32$ state radiates $\frac23\sin^2\theta+\frac16(1+\cos^2\theta)$, which is $\frac13$ along the field and $\frac56$ across it. Then $I_\parallel=\frac29(|V_1|^2+|V_3|^2)$ and $I_\perp=\frac29|V_1|^2+\frac59|V_3|^2$, and with $\rho=V_3/V_1$

$$R_{\rm wrong}=-\frac{3|\rho|^2}{4+7|\rho|^2}.$$

This is negative and of second order in $S/\Delta$.

## The fault

Let $\Delta\to0$. Spin then plays no part, the field admixes pure $2p_0$, the pattern is $\sin^2\theta$, and $R=-1$. The formula above gives $-3/11$ at $\rho=1$, and nothing in its algebra changes as $\Delta$ shrinks, so the dropped cross term has to be examined.

The premise of two lines is false. After a slow switch-on, $b$ and both components of $c$ share one time factor $e^{-i\lambda t}$, with $\lambda$ the small complex energy of the dressed $2S$ state and $\operatorname{Im}\lambda=-\gamma/2$. The photon amplitude at late times has modulus

$$\left|T_kc(0)\int_0^\infty e^{i(\delta_k-\lambda)t}dt\right|=\frac{|T_kc(0)|}{|\delta_k-\lambda|}.$$

For detunings small compared with the inverse switching time, this is one Lorentzian line, at the $2S$ energy shifted by $\operatorname{Re}\lambda$, of full width $\gamma$. Farther out the integral's abrupt start at $t=0$ is no longer a fair picture: a smooth, slow switch-on suppresses the wings, and with them any separate emission at the $2P$ energies. The $2P$ levels are only virtually occupied, both paths end in the same photon and the same $1S$ spin state, and amplitudes add. Adding intensities would suit freely decaying $2P$ levels, whose cross term $e^{-i\Delta t-\Gamma t}$ integrates to $1/(\Gamma+i\Delta)$, smaller than the direct terms $1/\Gamma$ by about $\Gamma/\Delta$.

## Solution

### (a) Weak-field anisotropy

The projectors are $P_{3/2}=(2+\mathbf L\cdot\boldsymbol\sigma)/3$ and $P_{1/2}=(1-\mathbf L\cdot\boldsymbol\sigma)/3$, as the eigenvalues $1$ and $-2$ show. On Cartesian states $|a\rangle\propto r_a$ one has $\langle a|L_k|b\rangle=-i\epsilon_{kab}$; for the sign, $L_zx=iy$ gives $\langle y|L_z|x\rangle=i=-i\epsilon_{zyx}$. With $\langle1s|\mathbf e^*\cdot\mathbf r|a\rangle=d_1e_a^*$ and $\langle b|\mathbf f\cdot\mathbf r|2s\rangle=df_b$, we get $e_a^*\langle a|\mathbf L\cdot\boldsymbol\sigma|b\rangle f_b=-i\boldsymbol\sigma\cdot(\mathbf e^*\times\mathbf f)$. The amplitude, a $2\times2$ spin matrix, is

$$M=\tfrac13d_1dF\left[V_+\,\mathbf e^*\!\cdot\mathbf f+iV_-\,\boldsymbol\sigma\cdot(\mathbf e^*\times\mathbf f)\right],\qquad V_+=V_1+2V_3,\quad V_-=V_1-V_3 .$$

Choose real polarizations and write the bracket as $A+i\boldsymbol\sigma\cdot\mathbf B$. Summing over the final spin gives $M^\dagger M\propto|A|^2+|\mathbf B|^2+i\boldsymbol\sigma\cdot(\mathbf B^*\times\mathbf B)+iA^*\boldsymbol\sigma\cdot\mathbf B-iA\,\boldsymbol\sigma\cdot\mathbf B^*$. The third term vanishes because $\mathbf B$ is a number times a real vector. With $\langle\boldsymbol\sigma\rangle=\mathbf P$ the last two give $-2\operatorname{Im}(V_+^*V_-)(\mathbf e\cdot\mathbf f)\,\mathbf P\cdot(\mathbf e\times\mathbf f)$. The polarization sums are $\sum(\mathbf e\cdot\mathbf f)^2=\sin^2\theta$, $\sum|\mathbf e\times\mathbf f|^2=2-\sin^2\theta$, and $\sum(\mathbf e\cdot\mathbf f)\,\mathbf e\times\mathbf f=[\mathbf f-\mathbf k(\mathbf k\cdot\mathbf f)]\times\mathbf f=-(\mathbf k\cdot\mathbf f)\,\mathbf k\times\mathbf f$. Therefore

$$I\propto|V_+|^2\sin^2\theta+|V_-|^2(1+\cos^2\theta)+2\operatorname{Im}(V_+^*V_-)(\mathbf k\cdot\mathbf f)\,\mathbf P\cdot(\mathbf k\times\mathbf f).$$

The last term is zero at $0^\circ$ and $90^\circ$, so in E1 approximation $R$ does not depend on $\mathbf P$. With $I_\parallel=2|V_-|^2$, $I_\perp=|V_+|^2+|V_-|^2$ and $q=|V_+/V_-|^2$, $R=(1-q)/(3+q)$. Using $|1-\rho|^2=1-2\operatorname{Re}\rho+|\rho|^2$ and $|1+2\rho|^2=1+4\operatorname{Re}\rho+4|\rho|^2$,

$$R=\frac{|1-\rho|^2-|1+2\rho|^2}{3|1-\rho|^2+|1+2\rho|^2}=-\frac{6\operatorname{Re}\rho+3|\rho|^2}{4-2\operatorname{Re}\rho+7|\rho|^2}.$$

Deleting $\operatorname{Re}\rho$ returns $R_{\rm wrong}$. Multiplying by $D_1D_3$ gives $V_+D_1D_3=D_3+2D_1=3S-\Delta+\frac{3i}2\Gamma$ and $V_-D_1D_3=D_3-D_1=-\Delta$. With $x=S/\Delta$, $g=\Gamma/\Delta$,

$$R=\frac{1-q}{3+q},\qquad q=(1-3x)^2+\tfrac94g^2 .$$

For $\Delta\to0$, $q\to\infty$ and $R\to-1$, as required. For $\Delta\to\infty$ only the $2P_{1/2}$ path remains, $q=1$ and $R=0$. Since $R$ falls as $q$ rises and $q\ge0$, the maximum is $\frac13$, at $x=\frac13$, $g=0$. For $g=0$ and small $x$, $q\approx1-6x$ and $R\approx\frac32x$. $R$ is positive when $q<1$, that is when $x(\frac23-x)>\frac14g^2$. In this range the $2P$ levels lie on opposite sides of $2S$ and $\operatorname{Re}\rho=[x(x-1)+\frac14g^2]/[(1-x)^2+\frac14g^2]<0$, so the cross term lowers the $\pi$ intensity $|V_+|^2$ and raises the $\sigma$ intensity $|V_-|^2$, and $\sigma$ light favours the field axis. For $x>\frac23$, $q>1$ and $R$ is negative even where $\operatorname{Re}\rho<0$. At $90^\circ$ ($\mathbf k=\hat x$), $\mathbf e=\hat z$ gives $|V_+|^2$ and $\mathbf e=\hat y$ gives $|V_-|^2$, so the linear polarization is $(q-1)/(q+1)$.

The total rate hides the interference. The angular integrals $\frac{8\pi}3$ and $\frac{16\pi}3$ give the combination $|V_+|^2+2|V_-|^2$, in which the cross terms $+4\operatorname{Re}V_1^*V_3$ and $-4\operatorname{Re}V_1^*V_3$ cancel, leaving $3|V_1|^2+6|V_3|^2$. The $\mathbf P$ term is odd under a rotation of $\mathbf k$ by $\pi$ about $\mathbf f$ and drops out. So $\gamma=\frac13\Gamma d^2F^2(|V_1|^2+2|V_3|^2)$, which the tempting solution also reproduces.

### (b) Inversion

From $R(3+q)=1-q$, $q=(1-3R)/(1+R)$, and

$$x=\tfrac13\left[1\mp\sqrt{q-\tfrac94g^2}\right].$$

$R$ alone does not fix $S/\Delta$: $g$ must be supplied, and $x$ and $\frac23-x$ give the same $R$. The upper sign holds for $x<\frac13$. From $dR/dq=-4/(3+q)^2$ and $dq/dx=-6(1-3x)$, $dR/dx=24(1-3x)/(3+q)^2$, which vanishes at $x=\frac13$. With $N$ counts in total, the fraction $p=(1+R)/2$ in the axial detector is binomial, so $\sigma_R^2=4p(1-p)/N=(1-R^2)/N$.

### (c) Finite field and other states

By parity $W$ has no $2P$–$2P$ elements. With the factor $e^{-i\lambda t}$ the equation for $c$ is solved as before with $D_j\to D_j+\lambda$, and $\lambda b=W^\dagger c$ with $\langle0\!\uparrow|P_{1/2}|0\!\uparrow\rangle=\frac13$, $\langle0\!\uparrow|P_{3/2}|0\!\uparrow\rangle=\frac23$ gives

$$\lambda=\frac{d^2F^2}{3}\left[\frac1{D_1+\lambda}+\frac2{D_3+\lambda}\right]\approx\tfrac13d^2F^2V_+ .$$

Since $\operatorname{Im}V_j=-\frac12\Gamma|V_j|^2$, $-2\operatorname{Im}\lambda$ equals the $\gamma$ found above at order $F^2$. Within $n=2$, $q=|3(S+\lambda)-\Delta+\frac{3i}2\Gamma|^2/\Delta^2$ exactly, that is $S\to S+\operatorname{Re}\lambda$ and $\Gamma\to\Gamma-\gamma$. This is the pattern emitted by the dressed state once the field is steady. A count that also includes the switch-on averages the amplitudes $1/(D_j+\delta)$ over real detunings $\delta$ across the line. For a narrow line this gives $S\to S+\operatorname{Re}\lambda$ with $\Gamma$ unchanged, a difference of order $g^2\gamma/\Gamma$ in $q$, and a finite switching time adds further small terms, sized in (d).

Two nonresonant paths remain: field first, through $np$ with $n\ne2$ and denominator $E_{2}-E_n$; and photon first, through all $np$ with denominator $E_2-\omega-E_n=E_1-E_n$. Neglecting fine structure there, both are proportional to $\mathbf e^*\cdot\mathbf f$. For $l=1$, $Z=1$, differentiating gives

$$(H+\tfrac12\beta^2)\,r^ke^{-\beta r}=\left[-\tfrac12(k-1)(k+2)r^{k-2}+(\beta(k+1)-1)r^{k-1}\right]e^{-\beta r}.$$

For the first path ($\beta=\frac12$, factor $\cos\theta\,e^{-r/2}/\sqrt{8\pi}$ understood) the source with $2p$ removed is $z\psi_{2s}+3\psi_{2p0}=r-\frac12r^2+\frac32r=\frac12(5r-r^2)$. Since $(E_2-H)r^3=5r-r^2$, the solution is $\frac12r^3+ar$, and orthogonality to $2p$, $360+24a=0$, gives $a=-15$. For the second ($\beta=1$), $(H+\frac12)(r+\frac12r^2)=1+(-1+r)=r$, so $(E_1-H)^{-1}z\psi_{1s}=-(r+\frac12r^2)\cos\theta\,\psi_{1s}$. Closing with $z\psi_{1s}$ and $z\psi_{2s}$ gives the prefactor $\frac{4\pi}{3}/(\pi\sqrt8)=\frac{\sqrt2}3$ and integrands $\frac12r^6-15r^4$ and $-r^4+\frac14r^6$ times $e^{-3r/2}$. The sum is $\frac{\sqrt2}3(\frac23)^5(540\cdot\frac49-384)=-1536\sqrt2/243$, which is $4d_1d$ because $d_1d=-384\sqrt2/243$. The resonant term is $\frac13d_1dV_+$ and energies scale as $Z^2$, so $V_+\to V_++12/(Z^2E_h)$.

### (d) $^{12}\mathrm C^{5+}$

Energies are $E/h$ in GHz, so rates are $2\pi$ times widths. With $Z\alpha=0.043784$ and $E_h=6.579684\times10^6$ GHz, $\Delta=(Z\alpha)^2Z^2E_h/32=14190.27$ GHz ($473.3$ cm$^{-1}$) and $\Gamma=\frac{256}{6561}(Z\alpha)^3ZE_h=129.29$ GHz (lifetime $1.231$ ps). The photon energy is $367$ eV, and $S=800$ GHz is $26.7$ cm$^{-1}$. The many digits below serve the inversion inside the model and are not claims about the real ion.

Then $x=0.0563767$, $g=0.0091114$, and

$$q=0.6903450+0.0001868=0.6905318,\qquad R=\frac{0.3094682}{3.6905318}=0.0838546 .$$

The estimate $\frac32x=0.0846$ is close, $g=0$ would give $0.0839095$, and the polarization at $90^\circ$ is $-0.183$. With $\rho=-0.059720-0.005116\,i$, $|\rho|^2=0.003593$ and $R_{\rm wrong}=-0.01078/4.025=-0.0027$, wrong in sign and about thirty times too small.

At $10^7$ V/m, $|d|F=3ea_0F/(Zh)=63.977$ GHz. Second order gives

$$\operatorname{Re}\lambda=\frac{63.977^2}{3}\left[\frac{800}{800^2+64.65^2}-\frac{2\times13390.27}{13390.27^2+64.65^2}\right]=1.4906\ \text{GHz}$$

and $\gamma=0.2758$ GHz. Numerical diagonalization of the $8\times8$ non-Hermitian $n=2$ matrix gives $\operatorname{Re}\lambda=1.4875$ GHz, $\gamma=0.2742$ GHz (lifetime $0.580$ ns), and from the eigenvector $R_F=0.0840083$. The rise of $1.537\times10^{-4}$ is almost all $(dR/dx)\operatorname{Re}\lambda/\Delta=1.4641\times1.4875/14190=1.535\times10^{-4}$.

$R_F$ is the steady dressed-state value. Integrating the equations through a switch-on $\frac12[1+\operatorname{erf}(t/\tau)]$ and counting all photons gives $R$ below $R_F$ by $1.5$ to $2.7\times10^{-6}$ for $\tau$ from $2$ to $24$ ps, or $0.014$ to $0.026$ GHz in $S$. Of this, $2.3\times10^{-7}$ is the difference between $\Gamma$ and $\Gamma-\gamma$. The last digits below therefore test only the inversion formulas.

Treat $R_F$ as the datum, so $q=0.6900085$.

1. Ignoring $\Gamma$ and $F$: $\sqrt q=0.830668$, $S=\Delta(1-\sqrt q)/3=800.96$ GHz.
2. Including $\Gamma$: $\sqrt{q-0.0001868}=0.830555$, $S=801.49$ GHz.
3. Using also $\Gamma-\gamma$ and subtracting the second-order $\operatorname{Re}\lambda$, iterated in $S$: $799.997$ GHz.

The second level is farther from the input than the first. The width lowers $R$ and the Stark shift raises it, so the two omissions partly cancel at this field. The last residual, $-0.003$ GHz, is the difference $1.4875-1.4906$ between the full and second-order shifts.

The field history matters at order $F^2$. For a sudden switch-on, the time-integrated density matrix $X=\int\psi\psi^\dagger dt$ obeys the Lyapunov equation $-iHX+iXH^\dagger=-\rho_0$, with $\rho_0$ the unpolarized $2S$ state. Its numerical solution gives $R=0.0838291$, slightly below the weak-field value. A leading estimate accounts for this: the switch-on leaves a freely decaying, isotropic $2P_{1/2}$ transient with the same initial intensity as the dressed state but duration $1/\Gamma$, so its weight is $\gamma/\Gamma=0.0021$. It dilutes $R$ by $0.084\times0.0021=1.8\times10^{-4}$ and offsets the Stark rise.

The nonresonant term is $12/(36E_h)=5.07\times10^{-8}$ GHz$^{-1}$. Added to $V_+$, it shifts $R$ by $-1.9\times10^{-5}$, equivalent to $1.9\times10^{-5}\times14190/1.464\approx0.18$ GHz in $S$. A statistical error of $0.1\,\%$ of $S$ needs $\sigma_R=10^{-3}x\,dR/dx=8.25\times10^{-5}$, or $N=(1-R^2)/\sigma_R^2=1.46\times10^8$ counts.

At that level the model itself is the limit. The Dirac–Coulomb energies $mc^2\sqrt{1-(Z\alpha)^2/4}$ and $mc^2\sqrt{[1+\sqrt{1-(Z\alpha)^2}]/2}$ give $\Delta=14207$ GHz, larger by $1.2\times10^{-3}$ relative to the spin-orbit value, and $S=x\Delta$ inherits that error. The anomalous moment changes $\Delta$ at relative order $\alpha/\pi=2.3\times10^{-3}$. A real ion is also accelerated by the field. Starting from rest with charge $5e$ and mass $m_{\rm ion}$, it has a mean speed $v=5eF/(2\pi\gamma m_{\rm ion})$ when it decays, with $\gamma$ in frequency units, so $v/c=7.8\times10^{-4}$. Aberration multiplies the count in a detector on the side it moves towards by about $1+2v/c$, which raises $R$ by $(1-R^2)v/c\approx7.7\times10^{-4}$, or $7.5$ GHz in $S$. This exceeds the Stark correction and must be removed in any real measurement. The direct $2S$–$1S$ decays that need no field are left out, and their relative weight grows as $F$ falls. The fastest is two-photon decay, $8.23\,Z^6=3.8\times10^5$ s$^{-1}$, or $2.2\times10^{-4}$ of the quenching rate. Its continuum lies below the line, but a detector that counts both photons sees isotropic light that lowers $R$ by about $4\times10^{-5}$. The magnetic dipole (M1) rate, about $150$ s$^{-1}$, is tiny beside the quenching rate $1.7\times10^9$ s$^{-1}$, but the ratio of amplitudes is $3\times10^{-4}$. Interference between them can shift $R$ by this order if the ion is spin-polarized across both detector axes. For an unpolarized ion a term proportional to $\operatorname{Im}V_-\,(\mathbf k\cdot\mathbf f)$ survives, smaller by about $\Gamma/2S$. It shifts $R$ by $2\times10^{-5}$ in magnitude, about $0.2$ GHz in $S$ and as large as the nonresonant term, with opposite signs on the two sides of the axis. Both shifts grow as $1/F$. Relativistic matrix elements and higher multipoles of the $2P$ decay enter at relative order $(Z\alpha)^2=1.9\times10^{-3}$, with coefficients not computed here. A nuclear spin or a magnetic field splits the denominators $D_1$, $D_3$ among substates, and the closed form for $q$ then no longer holds.
